# Threshold voltage of a polar nitride transistor with an undoped barrier: a program that tests the result

```python
# Result under test: threshold voltage of a polar heterostructure transistor,
#   V_th = phi_B - DeltaE_c/e - e*sigma*d/(eps_0*eps_r)
# phi_B: Schottky barrier, DeltaE_c: conduction-band offset, sigma: net bound
# interface charge / e, d: undoped barrier thickness, eps_r: its permittivity.
# Working units: nm, V (or eV), sheet densities in nm^-2 (1 nm^-2 = 1e14 cm^-2).
# The band energy u excludes the offset; the channel Fermi level is zero.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

PHI_B, OFFSET, D, EPS_BARRIER, SIGMA = 1.0, 0.3, 20.0, 9.0, 0.1
# Rough typical values, used only to size neglected effects
MASS, EPS_BUFFER, ACCEPTORS, BENDING, BREAKDOWN = 0.2, 10.0, 1e-5, 2.5, 3.0
SURFACE = -0.3          # bound charge near the metal, nm^-2
S = sc.e / sc.epsilon_0 * 1e9      # e/eps_0 in V nm
CM2 = 1e14                        # nm^-2 to cm^-2
NB = 100                          # cells in the barrier
DEPTH = 60.0                      # simulated buffer depth, nm


def threshold_formula(thickness=D):
    return PHI_B - OFFSET - S * SIGMA * thickness / EPS_BARRIER


def poisson_system(gate, thickness=D, back=0.0, surface=0.0, node=1, step=0.2):
    """Finite-volume Poisson equation; back = negative charge behind buffer."""
    cells = int(round(DEPTH / step))
    link = np.r_[np.full(NB, EPS_BARRIER * NB / thickness),
                 np.full(cells, EPS_BUFFER / step)]
    bands = np.zeros((3, NB + cells))
    bands[0, 1:] = link[1:]
    bands[1] = -(link + np.r_[link[1:], 0.0])
    bands[2, :-1] = link[1:]
    rhs = np.zeros(NB + cells)
    rhs[NB - 1] += S * SIGMA
    rhs[node - 1] += S * surface
    rhs[0] -= link[0] * (PHI_B - gate - OFFSET)
    rhs[-1] -= S * back
    return bands, rhs


def threshold_numeric(**options):
    """Gate voltage at which the empty channel's band edge meets E_F."""
    def edge(gate):
        bands, rhs = poisson_system(gate, **options)
        return solve_banded((1, 1), bands, rhs)[NB - 1]
    return brentq(edge, -20.0, 20.0, xtol=1e-12)


def channel(gate, temperature=300.0, back=0.0, step=0.2):
    """Schrodinger-Poisson: electron density and E_F - E_c at the interface.

    A hard wall keeps the electrons out of the barrier. At zero gate voltage
    E_F - E_c exceeds the 0.3 eV offset, so the wall is not justified there:
    a finite step gives about 0.27 eV and 7.6e12 cm^-2 instead.
    """
    bands, rhs = poisson_system(gate, back=back, step=step)
    kt = sc.k * temperature / sc.e
    mass = MASS * sc.m_e
    dos = mass / (np.pi * sc.hbar**2) * sc.e * 1e-18
    hop = sc.hbar**2 / (2 * mass * sc.e) * 1e18 / step**2
    well = slice(NB, len(rhs) - 1)
    u = np.zeros(len(rhs))
    for _ in range(200):
        old = u.copy()
        diagonal = 2 * hop + old[well]
        levels, psi = eigh_tridiagonal(
            diagonal, np.full(len(diagonal) - 1, -hop),
            select='i', select_range=(0, 29))
        weight = psi**2
        for _ in range(80):
            x = -(levels[None, :] + (u - old)[well][:, None]) / kt
            density = dos * kt * (weight * np.logaddexp(0, x)).sum(axis=1)
            slope = -dos * (weight * expit(x)).sum(axis=1)
            residual = bands[1] * u - rhs
            residual[:-1] += bands[0, 1:] * u[1:]
            residual[1:] += bands[2, :-1] * u[:-1]
            residual[well] += S * density
            jacobian = bands.copy()
            jacobian[1, well] += S * slope
            change = solve_banded((1, 1), jacobian, -residual)
            u = u + change
            if np.max(np.abs(change)) < 1e-9:
                break
        if np.max(np.abs(u - old)) < 1e-6:
            return density.sum(), -u[NB - 1]
    raise AssertionError("Schrodinger-Poisson loop did not converge")


def extrapolated_threshold(**options):
    """Straight line through the charge at -1.5 V and -0.5 V, taken to zero."""
    low, high = channel(-1.5, **options)[0], channel(-0.5, **options)[0]
    return -1.5 - low / (high - low)


# Threshold from its definition, and its dependence on thickness
vth = threshold_formula()
vth_numeric = threshold_numeric()
assert abs(vth - vth_numeric) < 1e-7
assert abs(vth + 3.3) < 0.05
for thickness in (5.0, 12.0, 30.0):
    assert abs(threshold_numeric(thickness=thickness)
               - threshold_formula(thickness)) < 1e-7
d_zero = EPS_BARRIER * (PHI_B - OFFSET) / (S * SIGMA)
assert abs(threshold_numeric(thickness=d_zero)) < 1e-7
per_nm = threshold_numeric(thickness=D + 1) - vth_numeric

# Bound charge near the metal matters only through its distance from it
gap = D / NB
surface_shift = [threshold_numeric(surface=SURFACE, node=j) - vth_numeric
                 for j in (1, 2)]
for j, shift in enumerate(surface_shift, start=1):
    assert abs(shift + S * SURFACE * j * gap / EPS_BARRIER) < 1e-7

# Negative charge in the buffer
n_dep = np.sqrt(2 * EPS_BUFFER * ACCEPTORS * BENDING / S)
buffer_shift = S * n_dep * D / EPS_BARRIER
assert abs(threshold_numeric(back=n_dep) - vth_numeric - buffer_shift) < 1e-7

# Charge control above threshold, with and without buffer charge
for gate in (-2.5, -1.0, 0.0):
    for back in (0.0, n_dep):
        n, delta = channel(gate, back=back)
        predicted = vth + S * (n + back) * D / EPS_BARRIER + delta
        assert abs(predicted - gate) < 1e-5
n_zero, delta_zero = channel(0.0)
n_linear = -vth * EPS_BARRIER / (S * D)
n_at_threshold = channel(vth)[0]
n_below = channel(vth - 0.3)[0]
assert n_zero < n_linear
assert n_at_threshold < 0.1 * n_zero and n_below < 1e-3 * n_zero
# Halving the grid step must leave the density unchanged to half a percent
assert abs(channel(-1.0, step=0.1)[0] / channel(-1.0)[0] - 1) < 0.005

v_300 = extrapolated_threshold()
v_450 = extrapolated_threshold(temperature=450.0)
v_buffer = extrapolated_threshold(back=n_dep)
assert 0 < v_300 - vth < 0.3
assert abs(v_450 - v_300) < 0.1
assert 0.9 < (v_buffer - v_300) / buffer_shift < 1.6

# Gate tunnelling at threshold: WKB transmission and metal electron supply.
# A rough estimate: the missing wave-matching prefactor can change it by a factor
# of about two, and 0.1 eV in the Schottky barrier by a factor of about ten.
# Leakage through defects is left out.
field = S * SIGMA / EPS_BARRIER                      # V/nm
kappa = np.sqrt(2 * MASS * sc.m_e * sc.e) / sc.hbar * 1e-9
prefactor = (sc.e**3 * MASS * sc.m_e
             / (2 * np.pi**2 * sc.hbar**3) * 1e-4)   # A/cm2 per eV^2


def wkb(energies, image):
    length = (PHI_B + 0.9) / field
    dx = length / 2000
    x = (np.arange(2000) + 0.5) * dx
    profile = PHI_B - field * x - image * S / (16 * np.pi * EPS_BARRIER * x)
    height = np.maximum(profile[None, :] - energies[:, None], 0.0)
    return np.exp(-2 * kappa * np.sqrt(height).sum(axis=1) * dx)


def leakage(image, temperature=300.0):
    energies = np.linspace(-0.9, 1.3, 1101)
    kt = sc.k * temperature / sc.e
    supply = kt * np.logaddexp(0, -energies / kt)
    integrand = wkb(energies, image) * supply
    return prefactor * np.sum((integrand[1:] + integrand[:-1]) / 2
                              * np.diff(energies))


transmission = np.exp(-4 * kappa * PHI_B**1.5 / (3 * field))
assert abs(wkb(np.array([0.0]), 0)[0] / transmission - 1) < 0.01
# Cold limit; linearizing the exponent in energy costs several percent
decay = 2 * kappa * np.sqrt(PHI_B) / field
cold_formula = prefactor * transmission / decay**2
assert abs(leakage(0, 10.0) / cold_formula - 1) < 0.1
j_plain, j_image = leakage(0), leakage(1)
assert j_image > j_plain > cold_formula
field_mv = field * 10                                # MV/cm
assert field_mv < BREAKDOWN

print(f"Barrier thickness: {D:.1f} nm")
print(f"Barrier relative permittivity: {EPS_BARRIER:.1f}")
print(f"Net bound interface charge / e: {SIGMA*CM2:.2e} cm^-2")
print(f"Schottky barrier: {PHI_B:.2f} eV")
print(f"Conduction-band offset: {OFFSET:.2f} eV")
print(f"Bound interface charge: {SIGMA*sc.e*1e20:.3f} uC/cm2")
print(f"Barrier field at threshold: {field_mv:.3f} MV/cm")
print(f"Voltage across barrier at threshold: {field*D:.3f} V")
print(f"Threshold, formula: {vth:.3f} V")
print(f"Threshold, numerical Poisson: {vth_numeric:.3f} V")
print(f"Threshold change for 1 nm more barrier: {per_nm:.3f} V")
print(f"Thickness for zero threshold: {d_zero:.2f} nm")
print(f"Charge near metal / e (rough input): {SURFACE*CM2:.1e} cm^-2")
for j, shift in enumerate(surface_shift, start=1):
    print(f"Its shift at {j*gap:.1f} nm from metal: {shift:+.3f} V")
print(f"Electron mass (rough input): {MASS:.2f} m_e")
print(f"Buffer permittivity (rough input): {EPS_BUFFER:.1f}")
print(f"Simulated buffer depth: {DEPTH:.0f} nm")
print(f"Density at zero gate, linear law: {n_linear*CM2:.2e} cm^-2")
print(f"Density at zero gate, self-consistent, hard wall: {n_zero*CM2:.2e} cm^-2")
print(f"E_F - E_c at interface, zero gate, hard wall: {delta_zero:.3f} eV")
print(f"Density at formula threshold: {n_at_threshold*CM2:.2e} cm^-2")
print(f"Density 0.3 V below threshold (scales with simulated depth): {n_below*CM2:.2e} cm^-2")
print(f"Extrapolated threshold, 300 K: {v_300:.3f} V")
print(f"Its shift from the formula: {v_300-vth:+.3f} V")
print(f"Extrapolated threshold, 450 K: {v_450:.3f} V")
print(f"Its change from 300 K to 450 K: {v_450-v_300:+.3f} V")
print(f"Buffer acceptors (rough input): {ACCEPTORS*1e21:.1e} cm^-3")
print(f"Buffer band bending (rough input): {BENDING:.1f} V")
print(f"Buffer depletion charge / e: {n_dep*CM2:.2e} cm^-2")
print(f"Buffer shift, electrostatic formula: {buffer_shift:+.3f} V")
print(f"Buffer shift, self-consistent: {v_buffer-v_300:+.3f} V")
print(f"Extrapolated threshold with buffer charge: {v_buffer:.3f} V")
print(f"Tunnelling length at metal Fermi level: {PHI_B/field:.2f} nm")
print(f"WKB transmission there, no image force: {transmission:.2e}")
print(f"Gate leakage, 300 K, no image force: {j_plain:.2g} A/cm2")
print(f"Gate leakage, 300 K, with image force: {j_image:.2g} A/cm2")
print(f"Same, 1 um gate, no image: {j_plain*1e-2:.2g} mA/mm")
print(f"Same, 1 um gate, with image: {j_image*1e-2:.2g} mA/mm")
print(f"Breakdown field (rough input): {BREAKDOWN:.1f} MV/cm")
print(f"Barrier field / breakdown field: {field_mv/BREAKDOWN:.2f}")
print("done: every assertion held")
```

It prints:

```
Barrier thickness: 20.0 nm
Barrier relative permittivity: 9.0
Net bound interface charge / e: 1.00e+13 cm^-2
Schottky barrier: 1.00 eV
Conduction-band offset: 0.30 eV
Bound interface charge: 1.602 uC/cm2
Barrier field at threshold: 2.011 MV/cm
Voltage across barrier at threshold: 4.021 V
Threshold, formula: -3.321 V
Threshold, numerical Poisson: -3.321 V
Threshold change for 1 nm more barrier: -0.201 V
Thickness for zero threshold: 3.48 nm
Charge near metal / e (rough input): -3.0e+13 cm^-2
Its shift at 0.2 nm from metal: +0.121 V
Its shift at 0.4 nm from metal: +0.241 V
Electron mass (rough input): 0.20 m_e
Buffer permittivity (rough input): 10.0
Simulated buffer depth: 60 nm
Density at zero gate, linear law: 8.26e+12 cm^-2
Density at zero gate, self-consistent, hard wall: 7.33e+12 cm^-2
E_F - E_c at interface, zero gate, hard wall: 0.375 eV
Density at formula threshold: 1.71e+11 cm^-2
Density 0.3 V below threshold (scales with simulated depth): 1.13e+08 cm^-2
Extrapolated threshold, 300 K: -3.261 V
Its shift from the formula: +0.061 V
Extrapolated threshold, 450 K: -3.286 V
Its change from 300 K to 450 K: -0.025 V
Buffer acceptors (rough input): 1.0e+16 cm^-3
Buffer band bending (rough input): 2.5 V
Buffer depletion charge / e: 5.26e+11 cm^-2
Buffer shift, electrostatic formula: +0.211 V
Buffer shift, self-consistent: +0.233 V
Extrapolated threshold with buffer charge: -3.027 V
Tunnelling length at metal Fermi level: 4.97 nm
WKB transmission there, no image force: 2.52e-07
Gate leakage, 300 K, no image force: 2.9 A/cm2
Gate leakage, 300 K, with image force: 6.3 A/cm2
Same, 1 um gate, no image: 0.029 mA/mm
Same, 1 um gate, with image: 0.063 mA/mm
Breakdown field (rough input): 3.0 MV/cm
Barrier field / breakdown field: 0.67
done: every assertion held
```
